# Local convergence rate of the linear method compared with Newton's method: verification in Python

```python
# Result under test: near a minimum p* of the variational energy E(p), the linear
# method maps the parameter error e to -inv(A) B e, with (psi normalized)
#   A_ij = 2<psi_i|H-E|psi_j>,  B_ij = 2<psi_ij|H-E|psi>,  Hessian = A + B.
# Newton's method has no such first-order term. B = 0 for an eigenstate.
# Helium: psi = exp(-zeta*s + b*u), s = r1+r2, t = r2-r1, u = r12, p = (zeta, b).
# O = (-s, u): logarithmic derivatives; K_ij = <grad O_i . grad O_j>/2;
# D_ij = <dO_i dO_j (E_L - E)>, dO = O - <O>, E_L = local energy.
# Three-state model: psi = (cos th, sin th, 1)/sqrt(2), H = diag(0, E2, E3).
# Hartree atomic units.
import numpy as np
from scipy.linalg import eigh

Q_NODES, Q_WEIGHTS = np.polynomial.laguerre.laggauss(16)
leg, leg_w = np.polynomial.legendre.leggauss(40)
v01 = 0.5 * (leg + 1)
X_NODES = 1 - (1 - v01)**3            # clusters nodes at the edge u = s, t = u
X_WEIGHTS = 0.5 * leg_w * 3 * (1 - v01)**2


def sample(p):
    """Quadrature points and normalized weights of psi^2."""
    zeta, b = p
    q, x, y = np.meshgrid(Q_NODES, X_NODES, X_NODES, indexing="ij")
    w = (Q_WEIGHTS[:, None, None] * X_WEIGHTS[None, :, None]
         * X_WEIGHTS[None, None, :])
    scale = 2 * (zeta - b * x)
    s = q / scale
    u = s * x
    t = u * y
    w = w / scale * s * u * u * (s**2 - t**2)
    return (w / w.sum()).ravel(), s.ravel(), t.ravel(), u.ravel()


def cross_gradient(s, t, u):
    return s * (u**2 - t**2) / (u * (s**2 - t**2))


def local_energy(p, s, t, u, repulsion):
    zeta, b = p
    return (-(zeta**2 + b**2) + 2 * zeta * b * cross_gradient(s, t, u)
            + (zeta - 2) * 4 * s / (s**2 - t**2) + (repulsion - 2 * b) / u)


def helium(p, repulsion=1.0):
    w, s, t, u = sample(p)
    O = np.array([-s, u])
    mean = O @ w
    dO = O - mean[:, None]
    EL = local_energy(p, s, t, u, repulsion)
    E = w @ EL
    R = EL - E
    c = w @ cross_gradient(s, t, u)
    K = np.array([[1, -c], [-c, 1]])
    D = (dO * (w * R)) @ dO.T
    S = (dO * w) @ dO.T
    return dict(E=E, g=2 * dO @ (w * R), S=S, K=K, D=D, mean=mean,
                Hbar=K + D + E * S, A=2 * (K + D), hess=2 * K + 4 * D,
                sigma=np.sqrt(w @ R**2))


def linear_step(E, g, Hbar, S):
    """Lowest root in span(psi, projected derivatives); returns c_i/c_0."""
    g, Hbar, S = np.atleast_1d(g), np.atleast_2d(Hbar), np.atleast_2d(S)
    n = len(g)
    Hm, Sm = np.zeros((n + 1, n + 1)), np.eye(n + 1)
    Hm[0, 0] = E
    Hm[0, 1:] = Hm[1:, 0] = g / 2
    Hm[1:, 1:] = Hbar
    Sm[1:, 1:] = S
    c = eigh(Hm, Sm)[1][:, 0]
    return c[1:] / c[0]


def linear_map(p, repulsion=1.0, raw=False):
    m = helium(p, repulsion)
    d = linear_step(m["E"], m["g"], m["Hbar"], m["S"])
    if raw:                          # unprojected derivatives psi_i
        d = d / (1 - m["mean"] @ d)
    return p + d


def newton_map(p, repulsion=1.0):
    m = helium(p, repulsion)
    return p - np.linalg.solve(m["hess"], m["g"])


def minimum(start, repulsion=1.0):
    p = np.array(start, float)
    for _ in range(20):
        p = newton_map(p, repulsion)
    m = helium(p, repulsion)
    assert np.max(abs(m["g"])) < 1e-10
    assert np.min(np.linalg.eigvalsh(m["hess"])) > 0
    return p, m


def jacobian(f, p, h=2e-4):
    return np.array([(f(p + h * e) - f(p - h * e)) / (2 * h)
                     for e in np.eye(len(p))]).T


# --- helium minimum and checks of the ingredients
pstar, m = minimum([1.80, 0.20])
ptest = np.array([1.75, 0.15])
mt = helium(ptest)
energy = lambda p: np.array([helium(p)["E"]])
assert np.allclose(jacobian(energy, ptest)[0], mt["g"], atol=1e-6)
h = 1e-3
ee = np.eye(2) * h
fd_hess = np.array([[(energy(ptest + a + b) - energy(ptest + a - b)
                      - energy(ptest - a + b) + energy(ptest - a - b))[0]
                     / (4 * h * h) for b in ee] for a in ee])
assert np.allclose(fd_hess, mt["hess"], atol=1e-4)
# tangent Hamiltonian by letting H act on psi_j: H psi_j/psi = O_j E_L + dE_L/dp_j
w, s, t, u = sample(ptest)
O = np.array([-s, u])
dO = O - (O @ w)[:, None]
EL = local_energy(ptest, s, t, u, 1.0)
dEL = np.array([(local_energy(ptest + e, s, t, u, 1.0)
                 - local_energy(ptest - e, s, t, u, 1.0)) / (2 * h) for e in ee])
direct = (dO * w) @ (dO * EL + dEL).T
assert np.allclose(direct, mt["Hbar"], atol=1e-7)
single = helium(np.array([27 / 16, 0.0]))
assert abs(single["E"] + (27 / 16)**2) < 1e-10

# --- rate: formula against the derivative of the actual diagonalization step
B = 2 * m["D"]
assert np.min(np.linalg.eigvalsh(m["A"])) > 0
mu, vec = eigh(B, m["A"])
J = jacobian(linear_map, pstar)
assert np.allclose(J, -np.linalg.solve(m["A"], B), atol=1e-5)
J_raw = jacobian(lambda p: linear_map(p, raw=True), pstar)
assert np.allclose(J_raw, J, atol=1e-5)
to_p = lambda x: np.array([np.exp(x[0]), x[1]])


def log_map(x):                      # same method with ln(zeta) as parameter
    mm = helium(to_p(x))
    T = np.diag([np.exp(x[0]), 1.0])
    return x + linear_step(mm["E"], T @ mm["g"], T @ mm["Hbar"] @ T,
                           T @ mm["S"] @ T)


J_log = jacobian(log_map, np.array([np.log(pstar[0]), pstar[1]]))
mu_step = np.sort(-np.linalg.eigvals(J).real)
mu_log = np.sort(-np.linalg.eigvals(J_log).real)
assert np.allclose(mu_step, mu, atol=1e-5) and np.allclose(mu_log, mu, atol=1e-5)
assert np.max(abs(jacobian(newton_map, pstar))) < 1e-5
beta = eigh(m["D"], m["K"], eigvals_only=True)
assert np.allclose(beta / (1 + beta), mu_step, atol=1e-5)
assert np.max(abs(mu_step)) < 1
rho = np.max(abs(mu))
assert rho > 1e-4

# --- Cauchy-Schwarz bound for the slowest mode
v = vec[:, np.argmax(abs(mu))]
w, s, t, u = sample(pstar)
O = np.array([-s, u])
f = (v @ O)**2
basis = np.array([np.ones_like(s), O[0], O[1]]).T
sw = np.sqrt(w)
coef = np.linalg.lstsq(basis * sw[:, None], f * sw, rcond=None)[0]
normal = np.sqrt(w @ (f - basis @ coef)**2)
gap_term = v @ m["A"] @ v / 2
bound = m["sigma"] * normal / gap_term
assert rho <= bound

print(f"He optimum zeta = {pstar[0]:.6f} 1/bohr, b = {pstar[1]:.6f} 1/bohr")
print(f"He energy at optimum = {m['E']:.6f} hartree")
print(f"He energy standard deviation sigma = {m['sigma']:.5f} hartree")
for name, M in (("A", m["A"]), ("B", B), ("Hessian", m["hess"])):
    print(f"{name} (zz, zb, bb) = {M[0,0]:.6f}, {M[0,1]:.6f}, {M[1,1]:.6f}"
          " hartree bohr^2")
print(f"mu from formula = {mu[0]:.6f}, {mu[1]:.6f}")
print(f"mu from diagonalization step = {mu_step[0]:.6f}, {mu_step[1]:.6f}")
print(f"beta = {beta[0]:.6f}, {beta[1]:.6f}")
print(f"rate rho = {rho:.6f}, Cauchy-Schwarz bound = {bound:.5f}")

pl = pn = np.array([1.80, 0.20])
print("He start: zeta = %.2f, b = %.2f 1/bohr" % tuple(pl))
el, en = [], []
for k in range(7):
    el.append(np.linalg.norm(pl - pstar))
    en.append(np.linalg.norm(pn - pstar))
    print(f"step {k}: error linear {el[-1]:.3e}, Newton {en[-1]:.3e} 1/bohr")
    pl, pn = linear_map(pl), newton_map(pn)
assert el[-1] < 1e-2 * el[0] and en[-1] < 1e-9

# --- single exponential: B = 0 without an eigenstate
assert abs(single["D"][0, 0]) < 1e-10 and single["sigma"] > 0.1
m1 = helium(np.array([27 / 16 + 0.01, 0.0]))
d1 = linear_step(m1["E"], m1["g"][0], m1["Hbar"][0, 0], m1["S"][0, 0])[0]
assert abs(0.01 + d1) < 1e-4 * 0.01 * 100 * 0.1
print(f"b=0: zeta = {27/16:.4f} 1/bohr, energy = {single['E']:.6f} hartree")
print(f"b=0: sigma = {single['sigma']:.5f} hartree, "
      f"|B| below 1e-10: {abs(2*single['D'][0,0]) < 1e-10}")
print(f"b=0: error 0.01 becomes {0.01 + d1:.2e} 1/bohr in one linear step")

# --- no repulsion: eigenstate in the ansatz, both methods quadratic
p0 = np.array([2.0, 0.0])
m0 = helium(p0, 0.0)
assert m0["sigma"] < 1e-8 and np.max(abs(m0["D"])) < 1e-10
assert np.max(abs(jacobian(lambda p: linear_map(p, 0.0), p0))) < 1e-5
w, s, t, u = sample(p0)
cg = cross_gradient(s, t, u)
cov = w @ (u * cg) - (w @ u) * (w @ cg)
pred_lin = 0.5 * np.linalg.solve(m0["K"], [-2 * cov, 0.0])
pred_new = 2 * pred_lin              # b(e,e)/2 plus the equal mixed term
e = np.array([0.0, 0.005])
quad = lambda F: (F(p0 + e, 0.0) + F(p0 - e, 0.0) - 2 * p0) / (2 * e[1]**2)
ql, qn = quad(linear_map), quad(newton_map)
assert np.allclose(ql, pred_lin, atol=2e-3) and np.allclose(qn, pred_new, atol=2e-3)
assert np.linalg.norm(pred_lin) > 0.01
print(f"no repulsion, error along b: quadratic coefficients (zeta, b) in bohr")
print(f"  linear {ql[0]:.4f}, {ql[1]:.4f}; Newton {qn[0]:.4f}, {qn[1]:.4f}")
# one parameter x = ln(zeta)
fp, gp = -2.0, -2 * 2.0 * (3 - 2 * s) - 2.0   # d/ds of psi_x/psi and psi_xx/psi
b_over_a = (w @ (fp * gp)) / fp**2
res = []
for x in (1e-3, -1e-3):
    z = 2 * np.exp(x)
    mm = helium(np.array([z, 0.0]), 0.0)
    lin = x + linear_step(mm["E"], z * mm["g"][0], z**2 * mm["Hbar"][0, 0],
                          z**2 * mm["S"][0, 0])[0]
    new = x - z * mm["g"][0] / (z**2 * mm["hess"][0, 0] + z * mm["g"][0])
    res.append([lin / x**2, new / x**2])
cl, cn = np.mean(res, axis=0)
assert abs(cl - b_over_a / 2) < 1e-3 and abs(cn - 1.5 * b_over_a) < 1e-3
print(f"no repulsion, ln(zeta): coefficient linear {cl:.4f}, Newton {cn:.4f}")

# --- weak repulsion: rate proportional to sigma
rates = []
for lam in (0.005, 0.01):
    pw, mw = minimum([2 - 0.3 * lam, 0.2 * lam], lam)
    r = np.max(abs(eigh(2 * mw["D"], mw["A"], eigvals_only=True)))
    rates.append([r, mw["sigma"]])
    print(f"repulsion x {lam}: sigma = {mw['sigma']:.4e} hartree, rho = {r:.4e}, "
          f"rho/sigma = {r/mw['sigma']:.4f} 1/hartree")
assert abs(rates[1][0] / rates[0][0] - 2) < 0.2
assert abs(rates[1][1] / rates[0][1] - 2) < 0.2


# --- three-state model: all regimes
def ring(th, E2, E3):
    H = np.diag([0.0, E2, E3])
    psi = np.array([np.cos(th), np.sin(th), 1]) / np.sqrt(2)
    d1 = np.array([-np.sin(th), np.cos(th), 0]) / np.sqrt(2)
    d2 = np.array([-np.cos(th), -np.sin(th), 0]) / np.sqrt(2)
    E = psi @ H @ psi
    A = 2 * (d1 @ H @ d1 - E * d1 @ d1)
    Bm = 2 * d2 @ (H @ psi - E * psi)
    step = linear_step(E, 2 * d1 @ H @ psi, d1 @ H @ d1, d1 @ d1)[0]
    return E, 2 * d1 @ H @ psi, A, Bm, step


th = 1e-3
for E2, E3 in ((2.0, 1.0), (1.0, -1.0), (0.8, 1.0)):
    E0, _, A0, B0, _ = ring(0.0, E2, E3)
    E1, g1, A1, B1, step = ring(th, E2, E3)
    factor = (th + step) / th
    assert abs(factor + B0 / A0) < 1e-4
    excess = (ring(th + step, E2, E3)[0] - E0) / (E1 - E0)
    assert abs(excess - (B0 / A0)**2) < 1e-3
    print(f"model E2={E2}, E3={E3} hartree: A={A0:.3f}, B={B0:.3f} hartree, "
          f"error factor {factor:.4f}, energy factor {excess:.4f}")
damped = (th + 0.5 * step) / th       # last case, repelling at full step
assert abs(damped - (1 - 0.5 * (1 + B0 / A0))) < 1e-4 and abs(damped) < 1
_, g1, A1, B1, _ = ring(0.1, 0.8, 1.0)
newton_theta = 0.1 - g1 / (A1 + B1)
assert abs(newton_theta) < 0.02
print(f"repelling case: factor with half step = {damped:.4f}")
print(f"repelling case: Newton takes theta 0.1 to {newton_theta:.5f} rad")
_, _, A0, B0, _ = ring(0.0, 0.4, 1.0)
wrong = ring(0.01, 0.4, 1.0)[4]
assert A0 < 0 and A0 + B0 > 0 and abs(wrong) > 1
print(f"wrong root, E2=0.4, E3=1.0 hartree: A={A0:.3f}, Hessian={A0+B0:.3f} "
      f"hartree, step from theta 0.01 = {wrong:.2f} rad")
print("every check passed")
```

It prints:

```
He optimum zeta = 1.858088 1/bohr, b = 0.254746 1/bohr
He energy at optimum = -2.889618 hartree
He energy standard deviation sigma = 0.41329 hartree
A (zz, zb, bb) = 2.012795, -1.379682, 2.098730 hartree bohr^2
B (zz, zb, bb) = 0.012795, -0.053429, 0.098730 hartree bohr^2
Hessian (zz, zb, bb) = 2.025589, -1.433111, 2.197460 hartree bohr^2
mu from formula = -0.014296, 0.047968
mu from diagonalization step = -0.014296, 0.047968
beta = -0.014094, 0.050385
rate rho = 0.047968, Cauchy-Schwarz bound = 0.26052
He start: zeta = 1.80, b = 0.20 1/bohr
step 0: error linear 7.982e-02, Newton 7.982e-02 1/bohr
step 1: error linear 1.288e-03, Newton 2.600e-03 1/bohr
step 2: error linear 5.854e-05, Newton 3.082e-06 1/bohr
step 3: error linear 1.789e-06, Newton 4.260e-12 1/bohr
step 4: error linear 9.783e-08, Newton 0.000e+00 1/bohr
step 5: error linear 4.506e-09, Newton 0.000e+00 1/bohr
step 6: error linear 2.187e-10, Newton 0.000e+00 1/bohr
b=0: zeta = 1.6875 1/bohr, energy = -2.847656 hartree
b=0: sigma = 0.94726 hartree, |B| below 1e-10: True
b=0: error 0.01 becomes 5.21e-07 1/bohr in one linear step
no repulsion, error along b: quadratic coefficients (zeta, b) in bohr
  linear -0.1090, -0.0681; Newton -0.2180, -0.1362
no repulsion, ln(zeta): coefficient linear 0.5000, Newton 1.5000
repulsion x 0.005: sigma = 2.3891e-03 hartree, rho = 2.0653e-04, rho/sigma = 0.0864 1/hartree
repulsion x 0.01: sigma = 4.7750e-03 hartree, rho = 4.1338e-04, rho/sigma = 0.0866 1/hartree
model E2=2.0, E3=1.0 hartree: A=1.500, B=0.500 hartree, error factor -0.3333, energy factor 0.1111
model E2=1.0, E3=-1.0 hartree: A=1.500, B=-0.500 hartree, error factor 0.3333, energy factor 0.1111
model E2=0.8, E3=1.0 hartree: A=0.300, B=0.500 hartree, error factor -1.6667, energy factor 2.7778
repelling case: factor with half step = -0.3333
repelling case: Newton takes theta 0.1 to -0.00136 rad
wrong root, E2=0.4, E3=1.0 hartree: A=-0.100, Hessian=0.400 hartree, step from theta 0.01 = -50.07 rad
every check passed
```
